# The PGG exchange kernel

## Premises

**Student:** The Petersilka–Gossmann–Gross (PGG) kernel is supposed to be the derivative of an exchange potential with respect to the density. But that potential is built from orbitals. How do you differentiate it with respect to something it does not contain explicitly?

**Lecturer:** With the help of two premises, which I will mark A and B. First the setting. We use Hartree atomic units, take nonrelativistic electrons with spin $\sigma=\uparrow,\downarrow$ along a fixed axis, and leave out correlation. The occupied Kohn–Sham orbitals are orthonormal and obey

$$i\,\partial_t\varphi_{k\sigma}=\left[-\tfrac12\nabla^2+v_{\mathrm{ext},\sigma}+v_H+v_{x\sigma}\right]\varphi_{k\sigma}. \tag{1}$$

Here $v_H$ is the Coulomb potential of the total density $n_\uparrow+n_\downarrow$. The density matrix and the density of one spin are

$$\gamma_\sigma(\mathbf r,\mathbf r',t)=\sum_k\varphi_{k\sigma}(\mathbf r,t)\,\varphi^*_{k\sigma}(\mathbf r',t),\qquad n_\sigma(\mathbf r,t)=\gamma_\sigma(\mathbf r,\mathbf r,t), \tag{2}$$

and every orbital sum runs over the occupied orbitals of that spin. The system starts in a nondegenerate ground state, and a weak perturbation, which may depend on spin, is switched on slowly. We work where the ground-state $n_\sigma$ is positive, so an empty spin channel gets no kernel. The exchange kernel is defined by the first-order relation

$$\delta v_{x\sigma}(\mathbf r,t)=\sum_{\sigma'}\int dt'\!\int d^3r'\,f_{x,\sigma\sigma'}(\mathbf r,\mathbf r',t-t')\,\delta n_{\sigma'}(\mathbf r',t'), \tag{3}$$

and its frequency form is the integral over $t-t'$ with the factor $e^{i\omega(t-t')}$.

## The Slater part of the potential

**Student:** That defines nothing until you say which $v_{x\sigma}$ goes into (1).

**Lecturer:** It comes from the Fock energy of the orbitals at time $t$,

$$E_x=-\frac12\sum_\sigma\iint\frac{|\gamma_\sigma(\mathbf r,\mathbf r',t)|^2}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'. \tag{4}$$

The spins do not mix in (4), so I treat one of them and drop its index. A prime on a function will mean that it is taken at $\mathbf r'$, and $\gamma$ stands for $\gamma(\mathbf r,\mathbf r')$. Then $|\gamma|^2=\sum_{jk}\varphi_j\varphi_j'^*\varphi_k^*\varphi_k'$.

Vary one orbital while holding its complex conjugate fixed. It occurs once at $\mathbf r$ and once at $\mathbf r'$. The two contributions are equal after the integration variables are exchanged, and they cancel the factor $1/2$. This gives one potential for each orbital:

$$u_j=\frac{1}{\varphi_j^*}\frac{\delta E_x}{\delta\varphi_j}=-\frac{1}{\varphi_j^*}\int\frac{\varphi_j'^*\,\gamma^*}{|\mathbf r-\mathbf r'|}\,d^3r'. \tag{5}$$

With $n_j=|\varphi_j|^2$, the time-dependent Krieger–Li–Iafrate (TDKLI) exchange potential, which I take as the starting definition, is

$$v_x=\sum_j\frac{n_j}{n}\,\mathrm{Re}\,u_j+\sum_j\frac{n_j}{n}\left(\bar v_j-\bar u_j\right), \tag{6}$$

where $\bar v_j=\int n_jv_x\,d^3r$ and $\bar u_j=\int n_ju_j\,d^3r$. Each $\bar u_j$ is real, because it is minus a sum of Coulomb integrals of $\varphi_j\varphi_k^*$ with its own complex conjugate.

The first sum in (6) is the Slater part $v^S$. Multiply (5) by $n_j$ and sum over $j$. The products $\varphi_j\varphi_j'^*$ add up to $\gamma$, so

$$v^S(\mathbf r,t)=-\frac{1}{n}\int\frac{|\gamma|^2}{|\mathbf r-\mathbf r'|}\,d^3r'. \tag{7}$$

**Premise A:** the response of $v_x$ is replaced by the response of $v^S$.

**Student:** The second sum in (6) has weights $n_j/n$ that depend on position. You cannot dismiss it as a constant.

**Lecturer:** I do not. The weights add up to one, so that sum is independent of position when all the differences $\bar v_j-\bar u_j$ are equal, as they are for a single orbital. Otherwise A is an approximation, and it is part of the definition of the kernel.

## Linearisation

**Student:** Even (7) contains $\gamma$, and you want a response to $n$.

**Lecturer:** So let us separate the two. Define

$$\eta(\mathbf r,\mathbf r',t)=\frac{|\gamma|^2}{n\,n'},\qquad\text{so that}\qquad v^S=-\int\frac{\eta\,n'}{|\mathbf r-\mathbf r'|}\,d^3r'. \tag{8}$$

From here on, symbols without $\delta$ denote ground-state quantities. The product rule gives

$$\delta v^S=-\int\frac{\eta\,\delta n'}{|\mathbf r-\mathbf r'|}\,d^3r'-\int\frac{n'\,\delta\eta}{|\mathbf r-\mathbf r'|}\,d^3r'. \tag{9}$$

The first term already has the form (3).

**Student:** And now you drop the second because it is inconvenient? It is of first order too.

**Lecturer:** It is, so we calculate it before deciding. Write each perturbed orbital as $e^{-i\varepsilon_kt}[\varphi_k(\mathbf r)+\delta\varphi_k(\mathbf r,t)]$, where $\varepsilon_k$ is its ground-state eigenvalue. The phase in front cancels in $\gamma$. At each point, regard the values $\varphi_k$ as the components of a vector of squared length $n$, and split the response into a part along that vector and a remainder:

$$\delta\varphi_k=\lambda\,\varphi_k+\xi_k,\qquad\lambda=\frac1n\sum_k\varphi_k^*\,\delta\varphi_k. \tag{10}$$

Multiplying by $\varphi_k^*$ and summing shows that $\sum_k\varphi_k^*\xi_k=0$. The density change is therefore

$$\delta n=\sum_k\left(\varphi_k^*\,\delta\varphi_k+\varphi_k\,\delta\varphi_k^*\right)=n\,(\lambda+\lambda^*),\qquad\text{that is,}\qquad\lambda=\frac{\delta n}{2n}+i\alpha, \tag{11}$$

with a real phase $\alpha(\mathbf r,t)$. So $\lambda$ is a change of amplitude and phase common to all the orbitals, and its real part is fixed by $\delta n$. The $\xi_k$ change the orbitals relative to each other and leave the density at that point unchanged to first order.

Insert (10) into (2):

$$\delta\gamma=(\lambda+\lambda'^*)\,\gamma+\Xi,\qquad\Xi=\sum_k\left(\xi_k\,\varphi_k'^*+\varphi_k\,\xi_k'^*\right). \tag{12}$$

In $\delta|\gamma|^2=2\operatorname{Re}(\gamma^*\delta\gamma)$ the phase enters as the real part of $i(\alpha-\alpha')|\gamma|^2$, which is zero. What remains is

$$\delta|\gamma|^2=\left(\frac{\delta n}{n}+\frac{\delta n'}{n'}\right)|\gamma|^2+2\operatorname{Re}(\gamma^*\Xi). \tag{13}$$

**Student:** The term $\delta n/n$ is taken at $\mathbf r$. That should give the kernel a local piece proportional to $\delta(\mathbf r-\mathbf r')$.

**Lecturer:** The denominator of $\eta$ removes it. Varying $1/(nn')$ contributes $-(\delta n/n+\delta n'/n')\,\eta$ to $\delta\eta$, which cancels the whole first term of (13) divided by $nn'$. Hence $\delta\eta=2\operatorname{Re}(\gamma^*\Xi)/(nn')$, and (9) becomes

$$\delta v^S=-\int\frac{\eta\,\delta n'}{|\mathbf r-\mathbf r'|}\,d^3r'-\frac2n\int\frac{\mathrm{Re}(\gamma^*\Xi)}{|\mathbf r-\mathbf r'|}\,d^3r'. \tag{14}$$

This is the complete first-order change of the Slater part.

**Premise B:** in $\delta v^S$ the orbital response is replaced by its common part, $\delta\varphi_k\to(\delta n/2n+i\alpha)\,\varphi_k$.

Then $\Xi=0$ and the second term of (14) vanishes. The first term connects $\delta v^S$ to the density change of the same spin at the same time. Comparison with (3) gives a factor $\delta_{\sigma\sigma'}\,\delta(t-t')$, and the Fourier transform of $\delta(t-t')$ is one. With the spin indices restored,

$$\boxed{f^{\mathrm{PGG}}_{x,\sigma\sigma'}(\mathbf r,\mathbf r')=-\delta_{\sigma\sigma'}\,\frac{\left|\sum_k\varphi_{k\sigma}(\mathbf r)\,\varphi^*_{k\sigma}(\mathbf r')\right|^2}{|\mathbf r-\mathbf r'|\;n_\sigma(\mathbf r)\,n_\sigma(\mathbf r')}} \tag{15}$$

**Student:** I object to B. A common factor changes the overlap of orbitals $k$ and $l$ by $\int\varphi_k^*\varphi_l\,(\delta n/n)\,d^3r$, which need not vanish. Your orbitals do not even stay orthonormal.

**Lecturer:** Correct. In the solution of (1) the $\xi_k$ make up that difference. B is a substitution inside $\delta v^S$, and it makes no claim to solve (1). You can see what it discards with two real orbitals, $\varphi_1=\sqrt n\cos\chi$ and $\varphi_2=\sqrt n\sin\chi$. Then $\eta=\cos^2(\chi-\chi')$, and a change of the mixing angle gives

$$\delta\eta=-\sin[2(\chi-\chi')]\,(\delta\chi-\delta\chi'). \tag{16}$$

This is nonzero in general. So (15) is the derivative of the Slater part at fixed $\eta$, which for several orbitals of one spin differs from its full derivative.

## Properties

**Student:** The orbitals at time $t$ depend on the whole history through (1). How can the kernel have no frequency dependence?

**Lecturer:** Whatever $\delta\varphi_k$ contains beyond the present $\delta n$ sits in $\alpha$ and in the $\xi_k$. The phase $\alpha$ cancelled in (13), and B removed the $\xi_k$. The frequency independence is thus a consequence of A and B.

Three more properties follow from (15). First, $\gamma(\mathbf r',\mathbf r)=\gamma^*(\mathbf r,\mathbf r')$, so the kernel is real and symmetric under the exchange of $(\mathbf r,\sigma)$ with $(\mathbf r',\sigma')$.

Second, it is nonlocal: it is nonzero for any two distinct points at which $\gamma\neq0$. The Cauchy–Schwarz inequality gives $|\gamma|^2\le nn'$, so $0\le\eta\le1$, with $\eta=1$ at $\mathbf r=\mathbf r'$. The same-spin kernel therefore lies between $-1/|\mathbf r-\mathbf r'|$ and zero.

Third, it is negative semidefinite.

**Student:** That does not follow from its sign at each pair of points. A density change takes both signs.

**Lecturer:** It needs its own argument. Regroup the double sum in $|\gamma|^2$:

$$\eta=\sum_{kl}a_{kl}\,a_{kl}'^*,\qquad a_{kl}=\frac{\varphi_k\varphi_l^*}{n}. \tag{17}$$

For a real function $\rho$, the same-spin integral $\iint\rho\,f_x\,\rho'$ is then minus the sum of the Coulomb integrals of each $\rho\,a_{kl}$ with its complex conjugate. Each of these is nonnegative, because the Coulomb interaction has the positive Fourier transform $4\pi/q^2$.

## One orbital per spin

**Student:** Is there any case in which A and B cost nothing?

**Lecturer:** Yes, a spin channel with a single occupied orbital. The second sum in (6) is then a function of time alone, which changes the overall phase of the orbital and no density. The condition $\varphi^*\xi=0$ forces $\xi=0$, so B is an identity. Also $|\gamma|^2=nn'$, so $\eta=1$ at all times and

$$v^S_\sigma=-\int\frac{n_\sigma'}{|\mathbf r-\mathbf r'|}\,d^3r',\qquad f_{x,\sigma\sigma'}=-\frac{\delta_{\sigma\sigma'}}{|\mathbf r-\mathbf r'|}. \tag{18}$$

For one electron, $v^S$ cancels $v_H$ and (1) becomes the Schrödinger equation. The kernel is exact there.

Now take two electrons of opposite spin that start in the same spatial orbital. Acting on its own occupied orbital, the Fock exchange operator gives

$$-\int\frac{\gamma\,\varphi'}{|\mathbf r-\mathbf r'|}\,d^3r'=-\varphi\int\frac{n'}{|\mathbf r-\mathbf r'|}\,d^3r'=v^S\varphi.$$

Equations (1) are then the time-dependent Hartree–Fock equations, in which each electron feels the Coulomb potential of the other. If both spins respond equally, each carries half of the total density change, and the kernel with respect to the total density is $-1/(2|\mathbf r-\mathbf r'|)$.

**Student:** So for two electrons you have not solved the interacting problem.

**Lecturer:** No. For two electrons (18) is exact as an exchange kernel, and correlation was left out at the start.

## Singlet and triplet frequencies

**Student:** How does a kernel give two spectral lines from a single orbital transition?

**Lecturer:** Through the two spins. Take a closed shell with real orbitals.

**Premise C:** we keep one transition, from an occupied orbital $\varphi_i$ to an empty orbital $\varphi_f$, in each spin channel.

Let $\Delta=\varepsilon_f-\varepsilon_i>0$ and $\Phi=\varphi_i\varphi_f$. For a change $\delta v_\sigma\,e^{-i\omega t}$ of the total potential in (1), first-order perturbation theory gives $\delta n_\sigma=x_\sigma\Phi\,e^{-i\omega t}$, with

$$x_\sigma=\left(\frac1{\omega-\Delta}-\frac1{\omega+\Delta}\right)\int\Phi\,\delta v_\sigma\,d^3r=\frac{2\Delta}{\omega^2-\Delta^2}\int\Phi\,\delta v_\sigma\,d^3r. \tag{19}$$

The excitation energies are the poles of the response, that is, the frequencies at which a nonzero $x_\sigma$ survives without an external perturbation. In that case $\delta v_\sigma$ consists of the Hartree and exchange changes. Define

$$Q=\iint\frac{\Phi\,\Phi'}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',\qquad X=-\iint\frac{\Phi\,\eta\,\Phi'}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'. \tag{20}$$

The argument after (17) gives $Q>0$ and $X\le0$. The Hartree term couples to both spins and the kernel (15) to the same spin, so (19) reads

$$(\omega^2-\Delta^2)\,x_\sigma=2\Delta\left[Q\,(x_\uparrow+x_\downarrow)+X\,x_\sigma\right]. \tag{21}$$

The solution $x_\uparrow=x_\downarrow$ is an oscillation of charge without spin density, the singlet. The solution $x_\uparrow=-x_\downarrow$ is an oscillation of spin density without charge, the triplet component with zero spin projection. Their frequencies are

$$\omega_S^2=\Delta^2+2\Delta\,(2Q+X),\qquad\omega_T^2=\Delta^2+2\Delta X. \tag{22}$$

Expanding the square roots to first order in $Q$ and $X$ gives the single-pole forms

$$\omega_S^{(1)}=\Delta+2Q+X,\qquad\omega_T^{(1)}=\Delta+X. \tag{23}$$

**Student:** Then $X$ drops out of the splitting. I expected the exchange kernel to cause it.

**Lecturer:** It drops out of $\omega_S^2-\omega_T^2=4\Delta Q$ and out of the first-order splitting $2Q$. The kernel (15) adds the same term, $2\Delta X\le0$, to both squared frequencies in (22). The Hartree term separates them, because it acts on the charge oscillation and vanishes for the spin oscillation.

## The singlet and triplet lines of a model beryllium atom

**Student:** Beryllium has two occupied orbitals per spin, $\varphi_{1s}$ and $\varphi_{2s}$, so $\eta$ is no longer one. What does that do to the lines?

**Lecturer:** Take $\varphi_{1s}=R_1/\sqrt{4\pi}$, $\varphi_{2s}=R_2/\sqrt{4\pi}$ and $\varphi_{2p}=\sqrt{3/4\pi}\,R_p\cos\theta$, with polar angle $\theta$. As a model I assume the normalised radial functions

$$R_1=2\zeta_1^{3/2}e^{-\zeta_1r},\qquad R_2=\frac{\frac{2}{\sqrt3}\zeta_2^{5/2}\,r\,e^{-\zeta_2r}-SR_1}{\sqrt{1-S^2}},\qquad R_p=\frac{2}{\sqrt3}\zeta_p^{5/2}\,r\,e^{-\zeta_pr}. \tag{24}$$

Here $S=8\sqrt3\,\zeta_1^{3/2}\zeta_2^{5/2}/(\zeta_1+\zeta_2)^4$ is the overlap of $R_1$ with the first term in the numerator of $R_2$, so $R_2$ is orthogonal to $R_1$.

Both occupied orbitals are spherical, so $\eta$ depends on the two radii and on no angle. Put

$$a=\frac{R_1^2}{R_1^2+R_2^2},\qquad b=\frac{R_1R_2}{R_1^2+R_2^2}.$$

In (17) we have $a_{11}=a$, $a_{22}=1-a$ and $a_{12}=a_{21}=b$, so

$$\eta=1-a-a'+2aa'+2bb'. \tag{25}$$

The transition density is $\Phi=\sqrt3\,R_2R_p\cos\theta/4\pi$. In the Legendre expansion of the Coulomb interaction, orthogonality selects the dipole term:

$$\int\frac{\cos\theta'}{|\mathbf r-\mathbf r'|}\,d\Omega'=\frac{4\pi}{3}\,\frac{r_<}{r_>^2}\cos\theta,$$

where $r_<$ and $r_>$ are the smaller and the larger radius. The result has the angular shape of the source, so the transitions to the three $2p$ orbitals do not couple, and they have the same frequencies. The remaining angular integral of $\cos^2\theta$ gives $4\pi/3$, and the total angular factor is $3(4\pi)^{-2}(4\pi/3)^2=1/3$.

With $P=r^2R_2R_p$ and the symmetric bracket

$$[g|h]=\int_0^\infty\!\!\int_0^\infty g(r)\,\frac{r_<}{r_>^2}\,h(r')\,dr\,dr',$$

inserting (25) into (20) gives

$$Q=\tfrac13[P|P],\qquad X=-Q+\tfrac23\Big([P|Pa]-[Pa|Pa]-[Pb|Pb]\Big). \tag{26}$$

The term $-Q$ is the single-orbital result from (18). The rest is carried by $a$ and $b$, both of which contain the $1s$ function as a factor.

**Student:** You still need a gap, and the functions (24) were not obtained by solving (1).

**Lecturer:** The gap is a further assumed parameter, so the numbers will belong to the model and not to the real atom. I assume $\zeta_1$ = 3.7, $\zeta_2$ = 1.0 and $\zeta_p$ = 0.8 in inverse bohr, and $\Delta$ = 0.15 hartree, which is 4.08 eV. Then $S$ = 0.202, and quadrature gives, in hartree,

- $[P|P]$ = 0.20226,
- $[P|Pa]$ = 0.00548,
- $[Pa|Pa]$ = 0.00054,
- $[Pb|Pb]$ = 0.00126.

By (26), $Q$ = 1.83 eV and $X$ = −1.77 eV. The factor $\eta$ thus reduces the magnitude of $X$ by 3.6 percent from its single-orbital value $Q$. The excitation energies are:

| Line | First order, (23), in eV | Square root of (22), in eV |
|---|---|---|
| Singlet ${}^1P$, $\varphi_{2s}\to\varphi_{2p}$ | 5.98 | 5.67 |
| Triplet ${}^3P$, $\varphi_{2s}\to\varphi_{2p}$ | 2.31 | 1.49 |

In both columns the singlet lies above the Kohn–Sham gap and the triplet below it.

**Student:** But the columns disagree, and more for the triplet than for the singlet.

**Lecturer:** Equations (22) and (23) say by how much. Write $M=2Q+X$ for the singlet and $M=X$ for the triplet. Then $(\omega^{(1)})^2-\omega^2=M^2$, so

$$\omega^{(1)}-\omega=\frac{M^2}{\omega^{(1)}+\omega}. \tag{27}$$

The first-order value lies above the root for both lines, and the triplet has the smaller denominator. Moreover, $\omega_T=\Delta\sqrt{1-2|X|/\Delta}$ is real and positive under the condition $\Delta>2|X|$. For a smaller gap the frequency turns imaginary, and the spin oscillation becomes an exponential growth. Here $2|X|/\Delta$ = 0.866, so the condition is met. Under premises A, B and C, with the assumed orbitals and gap, the PGG kernel puts the singlet at 5.67 eV and the triplet at 1.49 eV.